# Film permittivity and interlayer EOT from a thickness series: a program that tests the result

```python
# Result under test: for a film of thickness t and permittivity k on a fixed
# interlayer, EOT = b + m t with m = 3.9/k and b = interlayer EOT. A line fit
# returns k and b; thickness errors propagate into them as follows:
#   common offset delta -> b low by m*delta, k unchanged
#   common scale 1+s    -> k high by factor 1+s, b unchanged
#   independent sigma, to first order in sigma/sqrt(S):
#                          sd(k)/k = sigma/sqrt(S),
#                          sd(b) = m*sigma*sqrt(1/n + T^2/S)
# T = mean thickness, S = sum of (t-T)^2, n = number of films. Lengths in nm.
import itertools
import numpy as np
from scipy.constants import epsilon_0

K_OX = 3.9      # SiO2 permittivity that defines EOT
K_SI = 11.7     # silicon permittivity


def fit(t, eot):
    """Numerical least squares: slope and intercept."""
    design = np.column_stack([t, np.ones(len(t))])
    return np.linalg.lstsq(design, eot, rcond=None)[0]


def solve_stack(layers, cells=20):
    """Discretised Poisson equation at 1 V; returns EOT and layer fields (V/nm)."""
    h = np.concatenate([np.full(cells, d / cells) for d, _ in layers])
    eps = np.concatenate([np.full(cells, k) for _, k in layers])
    c = eps / h
    matrix = np.diag(c[:-1] + c[1:])
    matrix -= np.diag(c[1:-1], 1) + np.diag(c[1:-1], -1)
    rhs = np.zeros(len(c) - 1)
    rhs[-1] = c[-1]
    phi = np.concatenate([[0.0], np.linalg.solve(matrix, rhs), [1.0]])
    field = np.diff(phi) / h
    displacement = eps * field
    assert np.ptp(displacement) < 1e-8
    return K_OX / displacement[0], field[::cells]


def random_error_average(t, m, b, sigma):
    """Gauss-Hermite average over independent thickness errors, full refits."""
    x, w = np.polynomial.hermite_e.hermegauss(5)
    w = w / w.sum()
    eot = b + m * t
    rows, weights = [], []
    for idx in itertools.product(range(5), repeat=len(t)):
        idx = list(idx)
        reported = t + sigma * x[idx]
        mf, bf = fit(reported, eot)
        sse = np.sum((eot - bf - mf * reported) ** 2)
        rows.append([K_OX / mf, bf, sse])
        weights.append(np.prod(w[idx]))
    rows, weights = np.array(rows), np.array(weights)
    mean = weights @ rows
    dev = rows - mean
    cov = (dev * weights[:, None]).T @ dev
    return mean, cov


# Data chosen for the exercise
t = np.array([2.0, 3.0, 4.0, 5.0, 6.0])
eot = np.array([1.08, 1.30, 1.48, 1.71, 1.89])
n = len(t)
T = t.mean()
d = t - T
S = np.sum(d**2)
Sty = np.sum(d * eot)
m = Sty / S
b = eot.mean() - m * T
k = K_OX / m
assert np.allclose([m, b], fit(t, eot), atol=1e-12)
res = eot - b - m * t
sse = np.sum(res**2)
scatter = np.sqrt(sse / (n - 2))

# Series law: Poisson solutions must fall on the line and return k and b
k_il = 5.0
d_il = b * k_il / K_OX
sim = np.array([solve_stack([(d_il, k_il), (x, k)])[0] for x in t])
assert np.allclose(sim, b + m * t, atol=1e-8)

# Common offset and common scale error, by complete refits
offset, scale = 0.20, 0.03
m_off, b_off = fit(t - offset, eot)
m_sc, b_sc = fit(t / (1 + scale), eot)
assert np.allclose([m_off, b_off], [m, b + m * offset], atol=1e-11)
assert np.allclose([K_OX / m_sc, b_sc], [k / (1 + scale), b], atol=1e-10)
assert np.allclose(eot - b_off - m_off * (t - offset), res, atol=1e-11)
assert np.allclose(eot - b_sc - m_sc * t / (1 + scale), res, atol=1e-11)

# Error in one film: derivatives against finite differences of refits
dm = (res - m * d) / S
db = -m / n - T * dm
dk = -k / m * dm
step = 1e-4
for j in range(n):
    e = np.zeros(n)
    e[j] = step
    mp, bp = fit(t + e, eot)
    mm, bm = fit(t - e, eot)
    assert abs((K_OX / mp - K_OX / mm) / (2 * step) - dk[j]) < 1e-5
    assert abs((bp - bm) / (2 * step) - db[j]) < 1e-6
t_last = t.copy()
t_last[-1] += 0.20
m_last, b_last = fit(t_last, eot)

# Independent errors: formulas against averages over complete refits
def sd_formulas(thick, sigma):
    mean_t = thick.mean()
    spread = np.sum((thick - mean_t) ** 2)
    sd_k = k * sigma / np.sqrt(spread)
    sd_b = m * sigma * np.sqrt(1 / len(thick) + mean_t**2 / spread)
    rho = mean_t / np.sqrt(mean_t**2 + spread / len(thick))
    return sd_k, sd_b, rho

narrow = np.linspace(3.0, 5.0, 5)
small = 0.02
for films in (t, narrow):
    mean, cov = random_error_average(films, m, b, small)
    sd_k, sd_b, rho = sd_formulas(films, small)
    spread = np.sum((films - films.mean()) ** 2)
    bias_k = k * (n - 2) * small**2 / spread
    bias_b = (n - 3) * m * films.mean() * small**2 / spread
    assert abs(np.sqrt(cov[0, 0]) / sd_k - 1) < 5e-3
    assert abs(np.sqrt(cov[1, 1]) / sd_b - 1) < 5e-3
    assert abs(cov[0, 1] / np.sqrt(cov[0, 0] * cov[1, 1]) - rho) < 5e-3
    assert abs((mean[0] - k) / bias_k - 1) < 2e-2
    assert abs((mean[1] - b) / bias_b - 1) < 2e-2
    assert abs(mean[2] / ((n - 2) * m**2 * small**2) - 1) < 2e-2
sigma = 0.10
sd_k, sd_b, rho = sd_formulas(t, sigma)
sd_k_narrow = sd_formulas(narrow, sigma)[0]
mean, cov = random_error_average(t, m, b, sigma)
assert abs(np.sqrt(cov[0, 0]) / sd_k - 1) < 0.03
assert abs(np.sqrt(cov[1, 1]) / sd_b - 1) < 0.03

# Neglected: charge centred at a rough depth of 1 nm inside silicon
depth = 1.0
sim = [solve_stack([(depth, K_SI), (b, K_OX), (x, k)])[0] for x in t]
m_si, b_si = fit(t, np.array(sim))
assert abs(m_si - m) < 1e-8
assert abs(b_si - b - depth * K_OX / K_SI) < 1e-7

# Neglected: interlayer EOT grows in proportion to film thickness
growth = 0.02
k_growth = K_OX / (m - growth)
sim = [solve_stack([(b + growth * x, K_OX), (x, k_growth)])[0] for x in t]
assert np.allclose(fit(t, np.array(sim)), [m, b], atol=1e-7)

# Neglected: permittivity 10% higher in the two thickest films
k_each = np.where(t > 4.5, 1.10 * k, k)
sim = np.array([solve_stack([(b, K_OX), (x, q)])[0] for x, q in zip(t, k_each)])
m_cr, b_cr = fit(t, sim)
res_cr = np.max(np.abs(sim - b_cr - m_cr * t))

# Neglected: leakage conductance with series resistance (rough values)
leak = 1.0                   # S/cm2
r_area = 100.0 * 9.0e-6      # 100 ohm times 9e-6 cm2, in ohm cm2
freq = 1.0e5                 # Hz
omega = 2 * np.pi * freq
cap = K_OX * epsilon_0 / (eot[0] * 1e-9) * 1e-4   # F/cm2
admittance = 1 / (r_area + 1 / (leak + 1j * omega * cap))
cap_read = admittance.imag / omega
loss = 1 - cap_read / cap
assert abs(loss / (2 * r_area * leak) - 1) < 0.02
eot_shift = eot[0] * (cap / cap_read - 1)

# Fields at 1 V across the thinnest stack, SiO2 interlayer
eot_thin, fields = solve_stack([(b, K_OX), (t[0], k)])
assert np.allclose(fields, [1 / eot_thin, K_OX / (k * eot_thin)], atol=1e-8)
breakdown = 10.0             # MV/cm, rough

print("Film thicknesses (nm):", *[f"{x:.1f}" for x in t])
print("EOT values (nm):", *[f"{x:.2f}" for x in eot])
print(f"Mean thickness T = {T:.3f} nm; mean EOT = {eot.mean():.4f} nm")
print(f"S = {S:.3f} nm^2; sum d*EOT = {Sty:.4f} nm^2")
print(f"Slope m = {m:.4f} (dimensionless)")
print(f"Film permittivity k = {k:.3f} (dimensionless)")
print(f"Interlayer EOT b = {b:.4f} nm")
print("Residuals (nm):", *[f"{x:+.4f}" for x in res])
print(f"Residual squared sum = {sse:.3e} nm^2")
print(f"Residual scatter, n-2 degrees of freedom = {scatter:.4f} nm")
print(f"k standard error from scatter = {k*scatter/(m*np.sqrt(S)):.3f}")
print(f"b standard error from scatter = {sd_b*scatter/(m*sigma):.4f} nm")
print(f"Interlayer thickness if its permittivity is 3.9 = {b:.3f} nm")
print(f"Interlayer thickness if its permittivity is {k_il:.1f} = {d_il:.3f} nm")
print(f"Common offset, reported minus true = {offset:.2f} nm")
print(f"  error of fitted b = {b-b_off:+.4f} nm; corrected b = {b_off:.4f} nm")
print(f"  corrected k = {K_OX/m_off:.3f}")
print(f"Common scale error = {100*scale:.1f} %")
print(f"  corrected k = {K_OX/m_sc:.3f}; corrected b = {b_sc:.4f} nm")
print(f"  error of fitted k = {k-K_OX/m_sc:+.3f}")
print("Single-film derivatives: t (nm), dk/dt (1/nm), db/dt (nm/nm)")
for j in range(n):
    print(f"  {t[j]:.1f}  {dk[j]:+.3f}  {db[j]:+.4f}")
print("Thickest film alone reported +0.20 nm further, complete refit:")
print(f"  k = {K_OX/m_last:.3f}; b = {b_last:.4f} nm")
print(f"  linear estimate: k = {k+0.2*dk[-1]:.3f}; b = {b+0.2*db[-1]:.4f} nm")
print(f"Independent thickness error sigma = {sigma:.2f} nm")
print(f"  equivalent EOT error m*sigma = {m*sigma:.4f} nm")
print(f"  sd of k = {sd_k:.3f} ({100*sd_k/k:.2f} %)")
print(f"  sd of b = {sd_b:.4f} nm ({100*sd_b/b:.2f} %)")
print(f"  correlation of k and b = {rho:+.3f}")
print(f"  refit averages: sd k = {np.sqrt(cov[0,0]):.3f},"
      f" sd b = {np.sqrt(cov[1,1]):.4f} nm")
print(f"  mean bias: k {mean[0]-k:+.4f}, b {mean[1]-b:+.5f} nm")
print(f"  sd of k for five films from 3 to 5 nm = {sd_k_narrow:.3f}")
print(f"Charge depth {depth:.1f} nm in Si: b rises by {b_si-b:.3f} nm")
print(f"Interlayer growth {growth:.2f} nm EOT per nm film:"
      f" true k = {k_growth:.2f}")
print("Permittivity 10 % higher in films of 5 and 6 nm:")
print(f"  fitted k = {K_OX/m_cr:.2f}; b = {b_cr:.3f} nm;"
      f" largest residual = {res_cr:.3f} nm")
print(f"Thinnest-stack capacitance = {cap*1e6:.3f} uF/cm2")
print(f"Leakage {leak:.1f} S/cm2, series {r_area:.1e} ohm cm2,"
      f" {freq/1e3:.0f} kHz:")
print(f"  parallel-equivalent capacitance loss = {100*loss:.3f} %; EOT shift = {eot_shift:+.4f} nm")
print(f"Fields at 1 V, thinnest stack: interlayer {10*fields[0]:.2f} MV/cm,"
      f" film {10*fields[1]:.2f} MV/cm")
print(f"Rough SiO2 breakdown field = {breakdown:.0f} MV/cm;"
      f" interlayer ratio = {10*fields[0]/breakdown:.2f}")
print("every check passed")
```

Printed output:

```
Film thicknesses (nm): 2.0 3.0 4.0 5.0 6.0
EOT values (nm): 1.08 1.30 1.48 1.71 1.89
Mean thickness T = 4.000 nm; mean EOT = 1.4920 nm
S = 10.000 nm^2; sum d*EOT = 2.0300 nm^2
Slope m = 0.2030 (dimensionless)
Film permittivity k = 19.212 (dimensionless)
Interlayer EOT b = 0.6800 nm
Residuals (nm): -0.0060 +0.0110 -0.0120 +0.0150 -0.0080
Residual squared sum = 5.900e-04 nm^2
Residual scatter, n-2 degrees of freedom = 0.0140 nm
k standard error from scatter = 0.420
b standard error from scatter = 0.0188 nm
Interlayer thickness if its permittivity is 3.9 = 0.680 nm
Interlayer thickness if its permittivity is 5.0 = 0.872 nm
Common offset, reported minus true = 0.20 nm
  error of fitted b = -0.0406 nm; corrected b = 0.7206 nm
  corrected k = 19.212
Common scale error = 3.0 %
  corrected k = 18.652; corrected b = 0.6800 nm
  error of fitted k = +0.560
Single-film derivatives: t (nm), dk/dt (1/nm), db/dt (nm/nm)
  2.0  -3.786  -0.2006
  3.0  -2.025  -0.1262
  4.0  +0.114  -0.0358
  5.0  +1.779  +0.0346
  6.0  +3.918  +0.1250
Thickest film alone reported +0.20 nm further, complete refit:
  k = 20.025; b = 0.7052 nm
  linear estimate: k = 19.995; b = 0.7050 nm
Independent thickness error sigma = 0.10 nm
  equivalent EOT error m*sigma = 0.0203 nm
  sd of k = 0.608 (3.16 %)
  sd of b = 0.0272 nm (4.01 %)
  correlation of k and b = +0.943
  refit averages: sd k = 0.608, sd b = 0.0272 nm
  mean bias: k +0.0577, b +0.00162 nm
  sd of k for five films from 3 to 5 nm = 1.215
Charge depth 1.0 nm in Si: b rises by 0.333 nm
Interlayer growth 0.02 nm EOT per nm film: true k = 21.31
Permittivity 10 % higher in films of 5 and 6 nm:
  fitted k = 22.72; b = 0.765 nm; largest residual = 0.041 nm
Thinnest-stack capacitance = 3.197 uF/cm2
Leakage 1.0 S/cm2, series 9.0e-04 ohm cm2, 100 kHz:
  parallel-equivalent capacitance loss = 0.180 %; EOT shift = +0.0019 nm
Fields at 1 V, thinnest stack: interlayer 9.21 MV/cm, film 1.87 MV/cm
Rough SiO2 breakdown field = 10 MV/cm; interlayer ratio = 0.92
every check passed
```
